\section*{Extrapolating Charged-Defect Supercell Energies with Screened Madelung Potentials}

\section{Definitions and conventions}

A supercell has lattice vectors $\mathbf R$, reciprocal vectors $\mathbf G$ and volume $\Omega$; $L=\Omega^{1/3}$. It holds one localised charge $q$, in units of $e$, and a uniform background of total charge $-q$. The mean electrostatic potential is zero, so $\mathbf G=0$ is omitted from Coulomb sums. Lengths are in nm and energies in eV, with $C=e/(4\pi\varepsilon_0)=1.439965$ V\,nm.

The crystal is a linear insulator with symmetric, positive static dielectric tensor $\boldsymbol\varepsilon$. Let $D=\det\boldsymbol\varepsilon$ and
\begin{equation}
\rho(\mathbf r)=\sqrt{\mathbf r\cdot\boldsymbol\varepsilon^{-1}\cdot\mathbf r},\qquad
g(\mathbf r)=\frac{1}{\sqrt D\,\rho(\mathbf r)} .
\end{equation}
The function $g$ is the potential of a unit charge at long range. It solves $\nabla\cdot\boldsymbol\varepsilon\nabla g=-4\pi\delta(\mathbf r)$: with $\mathbf u=\boldsymbol\varepsilon^{-1/2}\mathbf r$ the left side becomes $\nabla_u^2g$ and $\delta(\mathbf r)=\delta(\mathbf u)/\sqrt D$, so $g=1/(\sqrt D\,|\mathbf u|)$. Its Fourier transform is $4\pi/(\mathbf k\cdot\boldsymbol\varepsilon\cdot\mathbf k)$.

The screened Madelung potential is what the images and the background produce at the charge:
\begin{equation}
V=C\lim_{r\to0}\left[\varphi(\mathbf r)-g(\mathbf r)\right],\qquad
\varphi(\mathbf r)=\frac1\Omega\sum_{\mathbf G\ne0}
\frac{4\pi e^{i\mathbf G\cdot\mathbf r}}{\mathbf G\cdot\boldsymbol\varepsilon\cdot\mathbf G}.
\end{equation}
The result to be derived is
\begin{equation}
E(\mathrm{cell})=E_\infty+\frac{q^2V}{2}+\frac b\Omega+\Delta_{\rm shape}.
\label{law}
\end{equation}
The last term is also of order $\Omega^{-1}$, but its coefficient depends on cell shape. In the model medium used for the derivation it vanishes, apart from exponentially small overlap, when $\boldsymbol\varepsilon$ is isotropic. In a real crystal, even a cubic one, direction-dependent response at the next order in $k$ and an anisotropic defect charge can also contribute to it. The Madelung potential therefore removes the leading shape dependence, not all of it.

\section{Synthetic data with a known limit}

Testing an extrapolation requires a known intercept. Write $e(\hat{\mathbf k})=\hat{\mathbf k}\cdot\boldsymbol\varepsilon\cdot\hat{\mathbf k}$ and let the medium multiply the bare interaction $4\pi/k^2$ by
\begin{equation}
\eta(\mathbf k)=1-e^{-\lambda^2k^2}\left[1-\frac1{e(\hat{\mathbf k})}\right].
\end{equation}
Screening is complete at small $k$ and absent at large $k$; $\lambda$ sets the crossover. Coupling between different wavevectors, present in a real crystal, is left out. Because $k^2e(\hat{\mathbf k})=\mathbf k\cdot\boldsymbol\varepsilon\cdot\mathbf k$, the interaction is
\begin{equation}
W(\mathbf k)=\frac{4\pi}{k^2}+P(\mathbf k),\qquad
P=4\pi e^{-\lambda^2k^2}\left[\frac1{\mathbf k\cdot\boldsymbol\varepsilon\cdot\mathbf k}-\frac1{k^2}\right].
\end{equation}

In linear response the potential grows in proportion to the charge, so charging from $0$ to $q$ costs half of charge times final potential. Removing the infinite vacuum self-energy, which is the same in every cell, leaves
\begin{equation}
E=\frac{q^2C}{2}\left[v_{\rm vac}+\frac1\Omega\sum_{\mathbf G\ne0}P(\mathbf G)\right].
\label{data}
\end{equation}
Here $v_{\rm vac}$ is $V/C$ evaluated with $\boldsymbol\varepsilon=1$. Equation~\eqref{data} generates the data and contains no screened Madelung potential.

As the cell grows at fixed shape, $v_{\rm vac}\to0$ and the sum becomes an integral. With $A$ the angular mean of $1/e(\hat{\mathbf k})$, the factor $k^2$ in the volume element cancels that in $P$:
\begin{align}
\int\frac{d^3k}{(2\pi)^3}P
&=\frac{(4\pi)^2(A-1)}{8\pi^3}\int_0^\infty e^{-\lambda^2k^2}dk
=\frac{2(A-1)}{\pi}\,\frac{\sqrt\pi}{2\lambda},\\
E_\infty&=-\frac{q^2C}{2}\,\frac{1-A}{\lambda\sqrt\pi}.
\label{einf}
\end{align}
This is the polarisation energy gained by the charge.

To find $A$, evaluate $\int d^3k\,e^{-k^2}/(\mathbf k\cdot\boldsymbol\varepsilon\cdot\mathbf k)$ twice. Spherical coordinates give $2\pi^{3/2}A$. Writing the denominator as $\int_0^\infty dt\,e^{-t\mathbf k\cdot\boldsymbol\varepsilon\cdot\mathbf k}$ and doing three Gaussian integrals gives $\pi^{3/2}\int_0^\infty dt\prod_i(1+t\varepsilon_i)^{-1/2}$, where $\varepsilon_i$ are the principal values. Hence
\begin{equation}
A=\frac12\int_0^\infty\frac{dt}{\sqrt{(1+t\varepsilon_1)(1+t\varepsilon_2)(1+t\varepsilon_3)}} .
\end{equation}

\section{Derivation of the extrapolation law}

Separate the long-range part, $W=4\pi/(\mathbf k\cdot\boldsymbol\varepsilon\cdot\mathbf k)+S$. Subtraction gives
\begin{equation}
S(\mathbf k)=4\pi\left(1-e^{-\lambda^2k^2}\right)
\left[\frac1{k^2}-\frac1{\mathbf k\cdot\boldsymbol\varepsilon\cdot\mathbf k}\right].
\end{equation}
Since $1-e^{-\lambda^2k^2}\simeq\lambda^2k^2$ at small $k$,
\begin{equation}
S(\mathbf k)\to4\pi\lambda^2\left[1-\frac1{e(\hat{\mathbf k})}\right],\qquad
S_0=4\pi\lambda^2(1-A),
\end{equation}
where $S_0$ is the angular mean of the limit. The limit depends on direction if $\boldsymbol\varepsilon$ is anisotropic, and this is the source of $\Delta_{\rm shape}$.

Let $s(\mathbf r)$ be the inverse transform of $S$. Poisson summation turns the sum over all $\mathbf G$ into a sum over $\mathbf R$:
\begin{equation}
\frac1\Omega\sum_{\mathbf G\ne0}S(\mathbf G)e^{i\mathbf G\cdot\mathbf r}
=\sum_{\mathbf R}s(\mathbf r-\mathbf R)-\frac{S_0}\Omega .
\end{equation}
The value at $\mathbf G=0$ needs a rule. Multiply $s$ by a spherical window $e^{-\mu^2r^2}$. This convolves $S$ with a narrow isotropic Gaussian, whose result at $\mathbf k=0$ tends to the angular mean as $\mu\to0$. The lattice sum is understood with this window.

Now subtract $1/r$ from the periodic potential, keeping $r\ne0$ until the singular terms have combined:
\begin{equation}
\left[\varphi-g\right]+\left[g+s-\frac1r\right]
+\sum_{\mathbf R\ne0}s(\mathbf r-\mathbf R)-\frac{S_0}{\Omega}.
\end{equation}
The first bracket tends to $V/C$. In the second, $g+s$ is the full potential of an isolated charge, so the bracket tends to $\int P\,d^3k/(2\pi)^3=2E_\infty/(q^2C)$. Multiplication by $q^2C/2$ gives Eq.~\eqref{law} with
\begin{equation}
b=-2\pi q^2C\lambda^2(1-A),\qquad
\Delta_{\rm shape}=\frac{q^2C}{2}\sum_{\mathbf R\ne0}s(\mathbf R).
\end{equation}

At $\mathbf R\ne0$, the $1/k^2$ part of $S$ gives $\mathrm{erfc}(R/2\lambda)/R$, which is exponentially small. In the other part, $-k^2$ acts as $\nabla^2$, so the leading long-distance term is $\lambda^2\nabla^2g$. From $\nabla\rho=\boldsymbol\varepsilon^{-1}\mathbf r/\rho$ we have $\nabla\rho^{-1}=-\boldsymbol\varepsilon^{-1}\mathbf r/\rho^3$, and a second derivative gives
\begin{equation}
\Delta_{\rm shape}\simeq\frac{q^2C\lambda^2}{2\sqrt D}\sum_{\mathbf R\ne0}
\left[\frac{3\,\mathbf R\cdot\boldsymbol\varepsilon^{-2}\cdot\mathbf R}{\rho^5}
-\frac{\mathrm{tr}\,\boldsymbol\varepsilon^{-1}}{\rho^3}\right].
\label{shape}
\end{equation}
Every term scales as $L^{-3}$. For isotropic $\varepsilon$, $\rho^2=R^2/\varepsilon$ and the bracket is zero; the whole remainder is then $s(R)=(1-1/\varepsilon)\,\mathrm{erfc}(R/2\lambda)/R$.

\section{Computing the Madelung potential}

In the coordinates $\mathbf u$ the lattice vectors are $\mathbf U=\boldsymbol\varepsilon^{-1/2}\mathbf R$ and the volume is $\Omega_u=\Omega/\sqrt D$. Point charges and background both acquire a factor $1/\sqrt D$ in Poisson's equation, so $V=Cv_1/\sqrt D$, with $v_1$ the vacuum Madelung potential of the mapped lattice.

For $v_1$, split $1/u=\mathrm{erfc}(\gamma u)/u+\mathrm{erf}(\gamma u)/u$. The smooth part has transform $4\pi e^{-h^2/4\gamma^2}/h^2$ and value $2\gamma/\sqrt\pi$ at the origin, which must be removed. The short-range part has integral $4\pi\int_0^\infty u\,\mathrm{erfc}(\gamma u)\,du=\pi/\gamma^2$, which the background cancels. With $\mathbf h$ the reciprocal vectors of the mapped lattice,
\begin{equation}
v_1=\sum_{\mathbf U\ne0}\frac{\mathrm{erfc}(\gamma U)}U
+\frac{4\pi}{\Omega_u}\sum_{\mathbf h\ne0}\frac{e^{-h^2/4\gamma^2}}{h^2}
-\frac{2\gamma}{\sqrt\pi}-\frac{\pi}{\Omega_u\gamma^2}.
\end{equation}

An independent value comes from the windowed sum $\sum_{\mathbf R\ne0}e^{-\mu^2\rho^2}g(\mathbf R)-2\pi/(\Omega\mu^2)$. The subtracted background is $\Omega^{-1}\int e^{-\mu^2u^2}u^{-1}d^3u$. The leading error is proportional to $\mu^2$ and cancels in $[4v(\mu/2)-v(\mu)]/3$. For the $2\times2\times3$ cell below, the Ewald form gives $-0.195693$ V and the direct sum $-0.195698$ V.

\section{Algorithm}

\begin{enumerate}
\item Put all energies on one potential reference and confirm that the defect has the same charge state and localisation in every cell.
\item Compute $V_i$ with the tensor appropriate to the calculation: static if the ions relax, electronic if they are clamped. Set $x_i=q^2V_i/2$.
\item Fit $E_i=E_\infty+s\,x_i+b/\Omega_i$ by least squares. The slope $s$ is a diagnostic whose ideal value is 1.
\item If the tensor is trusted, repeat with $s=1$. Compare intercepts, omit cells in turn, and predict a cell not used in the fit.
\end{enumerate}

The free-slope fit needs at least three cells for which the columns $1,x_i,1/\Omega_i$ are linearly independent. For cells of a single shape, scaling all lengths by $c$ gives $V\to V/c$; then $V\propto1/L$ and the fit is equivalent to one in $1/L$ and $1/L^3$. The two differ when shapes are mixed.

\section{Worked example in the regime of HfO$_2$}

The parameters are rough values for monoclinic HfO$_2$: axes 0.51, 0.52 and 0.53 nm, angle $99^\circ$, and tensor $\mathrm{diag}(18,16,12)$. The charge is $q=2$, as for a doubly ionised oxygen vacancy. The length $\lambda=0.10$ nm is a model choice. With $A=0.06595$, Eq.~\eqref{einf} gives
\begin{equation}
E_\infty=-\frac{4(1.439965)}2\,\frac{1-0.06595}{0.10\sqrt\pi}=-15.177\ \mathrm{eV}.
\end{equation}
This is the model's polarisation energy, not a vacancy formation energy.

Eight cells with 96 to 384 atoms supply the data. Three of them, $3\times2\times2$, $2\times3\times2$ and $2\times2\times3$, share the volume 1.6659 nm$^3$, yet their energies are $-15.823$, $-15.807$ and $-15.774$ eV. No function of $L$ alone can reproduce this 49 meV spread. Between the first and last, $q^2V/2$ changes by $2(-0.19569+0.22202)=0.0527$ eV. That accounts for the spread to within 4 meV, and the difference is the shape term.

\subsection{Two cells of the same shape}

The $2\times2\times2$ and $3\times3\times3$ cells have the same $VL=-0.26652$ V\,nm. With $s=1$, subtracting $2V$ from each energy gives
\begin{align}
-15.99698+0.51472&=-15.48226\ \mathrm{eV},\\
-15.61039+0.34314&=-15.26725\ \mathrm{eV}.
\end{align}
The volumes are 1.1106 and 3.7483 nm$^3$, so
\begin{align}
b&=\frac{-15.48226+15.26725}{1/1.1106-1/3.7483}=-0.3393\ \mathrm{eV\,nm^3},\\
E_\infty&=-15.26725+\frac{0.3393}{3.7483}=-15.1767\ \mathrm{eV}.
\end{align}
The intercept agrees with the true value to 0.1 meV. At fixed shape the leading shape term is proportional to $1/\Omega$ and is absorbed in $b$, which accordingly differs slightly from the predicted mean, $-0.3380$ eV\,nm$^3$.

\subsection{All eight cells}

The free-slope fit gives $E_\infty=-15.184$ eV, an error of $-7.6$ meV, with $s=0.964$. Fixing $s=1$ gives $-15.176$ eV, an error of $+0.6$ meV. Yet the free fit has the smaller rms residual, 0.9 against 1.7 meV: a smaller residual does not imply a better intercept. The departure of $s$ from 1 comes from the shape term, the one part of these data outside the fitted form. It reaches 4.1 meV in magnitude. These figures depend on the model length and grow roughly as $\lambda^2$: for $\lambda=0.05$ nm, $s=0.991$ and the free- and fixed-slope errors are $-1.9$ and $+0.2$ meV; for $\lambda=0.20$ nm, $s=0.874$ and they are $-27$ and $+2.0$ meV.

The fit in $1/L$ and $1/L^3$ gives $-15.712$ eV, an error of $-535$ meV, with rms residual 40 meV. Its intercept lies below the energies of four of the cells. Over all 56 choices of five cells, the median absolute error is 7.9 meV for the free-slope Madelung fit and 815 meV for the inverse-length fit.

The elongated $2\times2\times6$ cell was kept out of the fits. Its volume is $3(1.1106)=3.332$ nm$^3$ and its Madelung potential is nearly zero, $V=-0.00967$ V. The free-slope prediction is
\begin{equation}
-15.18433+0.96428(2)(-0.00967)-\frac{0.35176}{3.332}=-15.3086\ \mathrm{eV},
\end{equation}
6.0 meV below the synthetic energy. The inverse-length prediction is 300 meV too low.

Two tests isolate the shape term. With isotropic $\varepsilon=15$, Eq.~\eqref{law} without $\Delta_{\rm shape}$ reproduces all eight energies to $4.2\times10^{-12}$ eV. With the anisotropic tensor, the $4\times4\times8$ cell has a shape term of $-0.525$ meV, against $-0.527$ meV from Eq.~\eqref{shape}.

\section{Error analysis}

A least-squares intercept is linear in the data, $\widehat E_\infty=\sum_iw_iE_i$. Because the fit reproduces data of its own form, the free-slope weights satisfy
\begin{equation}
\sum_iw_i=1,\qquad\sum_iw_ix_i=0,\qquad\sum_i\frac{w_i}{\Omega_i}=0.
\end{equation}
An unmodelled contribution $d_i$ therefore shifts the intercept by $\sum_iw_id_i$, at most $\sum_i|w_i||d_i|$ in magnitude. Independent noise of standard deviation $\sigma$ gives a spread $\sigma(\sum_iw_i^2)^{1/2}$. For these cells, 5 meV of noise per energy becomes 10.8 meV in the intercept.

\paragraph{Dielectric tensor.} Replacing $\boldsymbol\varepsilon$ by $c\boldsymbol\varepsilon$ changes $\sqrt D$ by $c^{3/2}$ and $\rho$ by $c^{-1/2}$, so $V$ becomes $V/c$. A free slope absorbs this: for $c=1.1$ it becomes $1.1(0.96428)=1.0607$ and the intercept is unchanged. With $s=1$ imposed, the intercept error becomes $-20$ meV. Since the shape term alone moves $s$ by 4\% for $\lambda=0.10$ nm, and by more for a longer response length, the slope cannot certify the tensor more closely than that.

An error in anisotropy is not absorbed. Replacing the tensor by one third of its trace gives an intercept error of $+105$ meV and an rms residual of 20 meV. If the data contain an off-diagonal element $\varepsilon_{xz}=2$ that the fit ignores, the error is $-11$ meV, compared with $-7.6$ meV for the original data and fit.

\paragraph{Elastic images.} A defect that acts as a pure dilatation centre and would change the crystal volume by $\Delta\Omega$, held in a fixed cell, stores, relative to the same cell relaxed to zero stress, about
\begin{equation}
\frac B2\left(\frac{\Delta\Omega}{\Omega}\right)^2\Omega=\frac{B(\Delta\Omega)^2}{2\Omega}.
\end{equation}
With rough values $B=200$ GPa and $\Delta\Omega=0.010$ nm$^3$, this is 56 meV in the $2\times2\times2$ cell. In an isotropic elastic medium with shear modulus $G_s$, the excess over an isolated defect is smaller by the factor $B/(B+4G_s/3)$; the larger value is used below as a scale. It is not an upper limit. A vacancy on a low-symmetry site also shears the crystal, and the traceless part $\mathbf P'$ of its elastic dipole tensor adds $\mathbf P':\mathbf P'/(4G_s\Omega)$. For $G_s=100$ GPa and principal values in the ratio $2:1:0$ at the same $\Delta\Omega$, the stored energy is 169 meV instead of 56 meV. Its pure $1/\Omega$ part enters $b$. If up to half of the pure-dilatation energy (56 meV in the $2\times2\times2$ cell) varied with shape, with arbitrary signs, the free-slope intercept could shift by at most 72 meV; for the $2:1:0$ dipole the same assumption gives about 217 meV. The fraction one half is an assumption. In an isotropic medium with $G_s=100$ GPa a pure dilatation has no shape-dependent part, whereas dipoles with principal values $1.5:1:0.5$ and $2:1:0$ along $x$, $y$, $z$ shift the intercept by about 60 and 150 meV. Shifts of this size exceed the electrostatic fitting error, so a millielectronvolt residual on synthetic data is no accuracy claim for a relaxed defect.

\paragraph{Real oxide films.} The lattice and dielectric values are of the size expected for the monoclinic crystal; other phases and amorphous films need their own tensors. If ions are clamped, the relevant constant is roughly 5 rather than 15, and the image term becomes about three times larger. A gate oxide also breaks the assumption of an infinite crystal. An ideal metal plane at distance $d$ places an opposite image at $2d$, which adds $-q^2C/(4\varepsilon d)$. For $q=2$, $\varepsilon=15$ and $d=1$ nm this is about $-0.10$ eV, to be added after the bulk extrapolation. The estimate is for a single plane; in a thin film the second interface contributes images of its own.

\paragraph{Where the method fails.} The law assumes a charge localised well inside every cell. A defect state that spreads through the cell, spills into a band, or changes character with cell size gives $E_\infty$ itself a cell dependence. Partial band filling adds another. Neither is a Madelung term, and a good fit does not exclude them; the defect density and occupations must be inspected. The numerical output lists the individual cell energies and potentials.

\section*{Computed values}
\begin{verbatim}
Coulomb constant: 1.439965 V nm
charge: 2 e; response length: 0.10 nm
rough axes (nm): 0.51 0.52 0.53 ; angle 99 deg
rough dielectric tensor diagonal: 18.0 16.0 12.0
angular mean of inverse screening: 0.065950
Madelung 2x2x3, Ewald: -0.195693 V
Madelung 2x2x3, direct: -0.195698 V
cell atoms volume/nm3 L/nm V/V V*L/(V nm) E/eV
2x2x2 96 1.1106 1.0356 -0.25736 -0.26652 -15.99698
3x2x2 144 1.6659 1.1855 -0.22202 -0.26319 -15.82309
2x3x2 144 1.6659 1.1855 -0.21361 -0.25323 -15.80739
2x2x3 144 1.6659 1.1855 -0.19569 -0.23198 -15.77419
2x2x4 192 2.2212 1.3048 -0.13369 -0.17443 -15.60040
3x3x2 216 2.4989 1.3570 -0.19602 -0.26600 -15.70309
3x3x3 324 3.7483 1.5534 -0.17157 -0.26652 -15.61039
4x4x2 384 4.4424 1.6439 -0.14997 -0.24653 -15.55131
true isolated energy: -15.17669 eV
predicted mean b: -0.33804 eV nm3
isotropic law, largest error: 4.2e-12 eV
largest shape term, 8 cells: 4.143 meV
4x4x8 shape term, data: -0.52511 meV
4x4x8 shape term, formula: -0.52727 meV
free-slope fit E_inf: -15.18433 eV
free-slope fit error: -7.64 meV
free slope s: 0.96428; b: -0.35176 eV nm3
free-slope rms residual: 0.866 meV
fixed-slope fit E_inf: -15.17606 eV
fixed-slope fit error: 0.63 meV
fixed-slope b: -0.34091 eV nm3
fixed-slope rms residual: 1.742 meV
inverse-length fit E_inf: -15.71174 eV
inverse-length fit error: -535.04 meV
inverse-length rms residual: 39.652 meV
number of five-cell subsets: 56
median subset error, Madelung: 7.89 meV
median subset error, 1/L: 815.33 meV
unused 2x2x6 energy: -15.30258 eV
2x2x6 Madelung potential: -0.00967 V
2x2x6 error, Madelung fit: -5.98 meV
2x2x6 error, 1/L fit: -299.91 meV
tensor 10% high, free slope: 1.06071
tensor 10% high, fixed-slope E_inf error: -20.41 meV
anisotropy ignored, E_inf error: 104.72 meV
anisotropy ignored, rms residual: 20.230 meV
off-diagonal 2.0 ignored, E_inf error: -10.96 meV
noise per energy: 5.0 meV; E_inf spread: 10.76 meV
rough bulk modulus: 200 GPa; relaxation volume: 0.010 nm3
dilatation energy, fixed minus relaxed cell, 2x2x2: 56.20 meV
E_inf shift bound, half dilatation term shape-dependent: 72.23 meV
\end{verbatim}
